# Why zone-centre sampling can reverse the silicon-vacancy distortion: a program that tests the result

```python
"""Why zone-centre (Gamma) sampling can reverse silicon-vacancy distortions.

Result under test: distortion-dependent image hopping changes the Jahn-Teller
couplings F_E, F_T to F_E+c_E, F_T+c_T at Gamma. The wrong distortion wins if
F_T+c_T > F_E+c_E although F_E > F_T. At Gamma, rigid image
hopping alone cannot do this.

Symbols: Q normal coordinates (angstrom), K stiffness (eV/angstrom^2),
F couplings and c their image changes (eV/angstrom), V_sigma and V_pi rigid
nearest-image hoppings (eV), L cell side, decay the image decay length.
Two paired electrons per cell occupy the three t2 bands. The parameters are
round model values, not fitted results. Energy zero: mean undistorted t2 band.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq

K = 8.0
F_E, F_T = 1.20, 1.10
c_E, c_T = -0.06, 0.11
V_sigma, V_pi = 0.04, -0.01
lattice, decay = 5.43, 3.0
L0 = 2 * lattice
r3 = np.sqrt(3.0)

# Five symmetric traceless matrices: two tetragonal (E), three trigonal (T2).
modes = np.zeros((5, 3, 3))
modes[0] = np.diag([-0.5, -0.5, 1.0])
modes[1] = np.diag([r3 / 2, -r3 / 2, 0.0])
for m, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)], start=2):
    modes[m, i, j] = modes[m, j, i] = r3 / 2
directions = {"tet": np.array([1.0, 0, 0, 0, 0]),
              "tri": np.array([0, 0, 1.0, 1.0, 1.0]) / r3}


def mesh(n):
    axis = 2 * np.pi * np.arange(n) / n
    return np.array(list(itertools.product(axis, repeat=3)))


gamma = np.zeros((1, 3))
quarter = np.full((1, 3), np.pi / 2)


def bands(q, kpts, rigid=1.0, modulation=1.0):
    cosines = np.cos(kpts)
    total = cosines.sum(axis=1)
    ham = np.zeros((len(kpts), 3, 3))
    for i in range(3):
        ham[:, i, i] = rigid * (2 * V_sigma * cosines[:, i]
                                + 2 * V_pi * (total - cosines[:, i]))
    e_matrix = np.tensordot(q[:2], modes[:2], axes=1)
    t_matrix = np.tensordot(q[2:], modes[2:], axes=1)
    g = modulation * total / 3
    ham -= (F_E + c_E * g)[:, None, None] * e_matrix
    ham -= (F_T + c_T * g)[:, None, None] * t_matrix
    return np.linalg.eigvalsh(ham)


def energy(q, kpts, rigid=1.0, modulation=1.0):
    levels = np.sort(bands(q, kpts, rigid, modulation).ravel())
    n = len(kpts)
    return 0.5 * K * np.dot(q, q) + 2 * levels[:n].sum() / n


def relax(kind, kpts, rigid=1.0, modulation=1.0):
    d = directions[kind]
    res = minimize_scalar(lambda x: energy(x * d, kpts, rigid, modulation),
                          bounds=(0.05, 0.7), method="bounded",
                          options={"xatol": 1e-8})
    return res.fun, res.x


def difference(kpts, rigid=1.0, modulation=1.0):
    return (relax("tri", kpts, rigid, modulation)[0]
            - relax("tet", kpts, rigid, modulation)[0])


def global_minimum(function, seed):
    rng = np.random.default_rng(seed)
    runs = [minimize(function, rng.normal(0, 0.15, 5), method="BFGS")
            for _ in range(8)]
    best = min(runs, key=lambda r: r.fun)
    weight = np.dot(best.x[:2], best.x[:2]) / np.dot(best.x, best.x)
    return best.fun, weight


# Symmetry: average arbitrary hopping and its linear response over Td.
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24
rng = np.random.default_rng(7)
hopping = rng.normal(size=(3, 3))
averaged = sum(g @ hopping @ g.T for g in group) / 24
assert np.allclose(averaged, np.eye(3) * np.trace(hopping) / 3, atol=1e-12)
tensor = rng.normal(size=(3, 3, 3, 3))


def response(matrix):
    out = np.zeros((3, 3))
    for g in group:
        raw = np.einsum("abcd,cd->ab", tensor, g.T @ matrix @ g)
        out += g @ (raw + raw.T) @ g.T / 48
    return out


factors = []
for matrix in modes:
    answer = response(matrix)
    factor = np.sum(answer * matrix) / np.sum(matrix**2)
    assert np.allclose(answer, factor * matrix, atol=1e-12)
    factors.append(factor)
assert np.allclose(factors[0], factors[1])
assert np.allclose(factors[2:], factors[2])
assert abs(factors[0] - factors[2]) > 1e-3

# Isolated defect: relaxed energies, distortions, splittings, global minimum.
isolated = {}
for kind, F in [("tet", F_E), ("tri", F_T)]:
    e, q = relax(kind, gamma, 0, 0)
    lev = bands(q * directions[kind], gamma, 0, 0)[0]
    assert abs(e + 2 * F**2 / K) < 1e-8
    assert abs(q - 2 * F / K) < 1e-5
    assert abs(lev[1] - lev[0] - 3 * F**2 / K) < 1e-4
    isolated[kind] = (e, q, lev[1] - lev[0])
e_global, w_isolated = global_minimum(lambda q: energy(q, gamma, 0, 0), 1)
assert abs(e_global - isolated["tet"][0]) < 1e-6 and w_isolated > 0.999

# Gamma reversal, and the rigid-hopping control that must not reverse.
shift = energy(np.zeros(5), gamma)
gamma_state = {kind: relax(kind, gamma) for kind in directions}
for kind, F in [("tet", F_E + c_E), ("tri", F_T + c_T)]:
    assert abs(gamma_state[kind][0] - shift + 2 * F**2 / K) < 1e-8
diff_isolated = isolated["tri"][0] - isolated["tet"][0]
diff_gamma = difference(gamma)
diff_rigid = difference(gamma, 1, 0)
assert diff_gamma < 0 < diff_isolated
assert abs(diff_rigid - diff_isolated) < 1e-8
e_global, w_gamma = global_minimum(lambda q: energy(q, gamma), 2)
assert abs(e_global - gamma_state["tri"][0]) < 1e-6 and w_gamma < 0.001

# Zone average restores the order for the narrow defect band chosen here.
dense = mesh(8)
mesh_state = {kind: relax(kind, dense) for kind in directions}
diff_dense = mesh_state["tri"][0] - mesh_state["tet"][0]
diff_quarter = difference(quarter)
diff_two, diff_four = difference(mesh(2)), difference(mesh(4))
assert min(diff_dense, diff_quarter, diff_two, diff_four) > 0
assert abs(diff_dense - diff_four) < 0.001
assert abs(diff_quarter - diff_isolated) < 1e-8
e_global, w_mesh = global_minimum(lambda q: energy(q, mesh(4)), 3)
assert abs(e_global - relax("tet", mesh(4))[0]) < 1e-5 and w_mesh > 0.999

# Filled-band gaps and residual mixing after the zone average.
gaps = {}
for kind in directions:
    b = bands(mesh_state[kind][1] * directions[kind], dense)
    gaps[kind] = b[:, 1].min() - b[:, 0].max()
    assert gaps[kind] > 0
residual = mesh_state["tri"][0] - isolated["tri"][0]
t = 2 * (V_sigma - V_pi)
residual_formula = -2 * t**2 / (3 * isolated["tri"][2])
assert abs(residual / residual_formula - 1) < 0.10
assert abs(mesh_state["tet"][0] - isolated["tet"][0]) < 1e-8

# Frozen-band diagnostic compared with the independently relaxed Gamma result.
offset = {}
frozen_mesh = {}
for kind in directions:
    q = isolated[kind][1] * directions[kind]
    offset[kind] = bands(q, gamma)[0, 0] - bands(q, dense)[:, 0].mean()
    frozen_mesh[kind] = energy(q, dense)
bias = 2 * (offset["tri"] - offset["tet"])
predicted_gamma = frozen_mesh["tri"] - frozen_mesh["tet"] + bias
assert abs(predicted_gamma - diff_gamma) < 0.003

# Partial filling stabilizes the undistorted periodic defect.
undistorted = energy(np.zeros(5), mesh(16))
assert abs(undistorted - energy(np.zeros(5), dense)) < 0.01
assert undistorted < 0
gain_mesh = undistorted - mesh_state["tet"][0]
gain_gamma = shift - gamma_state["tet"][0]
assert 0 < gain_mesh < -isolated["tet"][0]
undistorted_bands = bands(np.zeros(5), dense)
width = undistorted_bands.max() - undistorted_bands.min()

# Larger cells: all image terms have the stated exponential decay.
def image_scale(side):
    return np.exp(-(side - L0) / decay)


sizes = []
for n in (2, 3, 4):
    s = image_scale(n * lattice)
    sizes.append((8 * n**3, n * lattice, difference(gamma, s, s),
                  difference(mesh(4), s, s)))
crossing = brentq(lambda side: difference(gamma, image_scale(side),
                                           image_scale(side)), L0, 4 * lattice)
crossing_formula = L0 + decay * np.log((c_T - c_E) / (F_E - F_T))
assert abs(crossing - crossing_formula) < 1e-4
assert sizes[1][2] > 0 and sizes[2][2] > 0
assert abs(sizes[2][2] - diff_isolated) < abs(sizes[1][2] - diff_isolated)

# High-spin competitor: one electron in each of the two lowest orbitals.
def high_spin(q):
    return 0.5 * K * np.dot(q, q) + bands(q, gamma, 0, 0)[0, :2].sum()


e_high, _ = global_minimum(high_spin, 4)
assert abs(e_high + F_E**2 / (2 * K)) < 1e-6
exchange_needed = e_high - isolated["tet"][0]

# Rough sizes of other omitted effects.
mass = 28.085 * const.atomic_mass
stiffness_si = K * const.e / const.angstrom**2
zero_point = 0.5 * const.hbar * np.sqrt(stiffness_si / mass) / const.e
thermal = const.k * 300 / const.e
modulus_gpa = 100.0
modulus = modulus_gpa * 1e9 * const.angstrom**3 / const.e
bond = r3 * lattice / 4
dipole = K * isolated["tet"][1] * bond
elastic_scale = 6 * dipole**2 / (4 * np.pi * modulus * L0**3)

print(f"Input stiffness K: {K:.2f} eV/angstrom^2")
print(f"Input couplings F_E, F_T: {F_E:.2f}, {F_T:.2f} eV/angstrom")
print(f"Input image changes c_E, c_T: {c_E:.2f}, {c_T:.2f} eV/angstrom")
print(f"Input V_sigma, V_pi: {V_sigma:.3f}, {V_pi:.3f} eV")
print(f"Input lattice constant, image decay: {lattice:.2f}, {decay:.2f} angstrom")
print(f"Small-cell side: {L0:.2f} angstrom")
print(f"Undistorted defect-band width: {width:.3f} eV")
for kind, name in [("tet", "tetragonal"), ("tri", "trigonal")]:
    e, q, split = isolated[kind]
    print(f"Isolated {name} JT gain: {-e:.4f} eV")
    print(f"Isolated {name} Q, splitting: {q:.3f} angstrom, {split:.4f} eV")
    print(f"Gamma {name} gain from undistorted: "
          f"{shift - gamma_state[kind][0]:.4f} eV")
    print(f"Gamma {name} relaxed Q: {gamma_state[kind][1]:.4f} angstrom")
    print(f"Frozen {name} Gamma offset: {1000 * offset[kind]:.1f} meV")
    print(f"Mesh {name} global band gap: {gaps[kind]:.3f} eV")
print(f"Common undistorted Gamma energy shift: {1000 * shift:.1f} meV")
print("Energy differences below: trigonal minus tetragonal")
for name, value in [("isolated", diff_isolated), ("Gamma", diff_gamma),
                    ("Gamma, rigid hopping", diff_rigid),
                    ("quarter point", diff_quarter), ("2x2x2 mesh", diff_two),
                    ("4x4x4 mesh", diff_four), ("8x8x8 mesh", diff_dense)]:
    print(f"Difference, {name}: {1000 * value:.1f} meV")
print(f"Frozen-band sampling bias: {1000 * bias:.1f} meV")
print(f"Gamma difference predicted from bands: {1000 * predicted_gamma:.1f} meV")
print(f"Trigonal residual, mesh: {1000 * residual:.2f} meV")
print(f"Trigonal residual, formula: {1000 * residual_formula:.2f} meV")
print(f"Undistorted 16x16x16 mesh energy: {undistorted:.4f} eV")
print(f"Tetragonal gain from undistorted, mesh: {gain_mesh:.4f} eV")
print(f"Tetragonal weight, isolated/Gamma/mesh minima: "
      f"{w_isolated:.3f}, {abs(w_gamma):.3f}, {w_mesh:.3f}")
for sites, side, dg, dm in sizes:
    print(f"{sites} sites, L={side:.2f} angstrom: Gamma {1000 * dg:.1f}, "
          f"4x4x4 {1000 * dm:.1f} meV")
print(f"Gamma order recovery length: {crossing:.2f} angstrom")
print(f"Exchange gain needed by high spin: {exchange_needed:.3f} eV")
print(f"Zero-point energy per mode of stiffness K: {1000 * zero_point:.1f} meV")
print(f"Thermal energy at 300 K: {1000 * thermal:.1f} meV")
print(f"Input elastic modulus for estimate: {modulus_gpa:.0f} GPa")
print(f"Elastic image interaction scale: {1000 * elastic_scale:.1f} meV")
print("all tests passed")
```

Printed output:

```
Input stiffness K: 8.00 eV/angstrom^2
Input couplings F_E, F_T: 1.20, 1.10 eV/angstrom
Input image changes c_E, c_T: -0.06, 0.11 eV/angstrom
Input V_sigma, V_pi: 0.040, -0.010 eV
Input lattice constant, image decay: 5.43, 3.00 angstrom
Small-cell side: 10.86 angstrom
Undistorted defect-band width: 0.240 eV
Isolated tetragonal JT gain: 0.3600 eV
Isolated tetragonal Q, splitting: 0.300 angstrom, 0.5400 eV
Gamma tetragonal gain from undistorted: 0.3249 eV
Gamma tetragonal relaxed Q: 0.2850 angstrom
Frozen tetragonal Gamma offset: 58.0 meV
Mesh tetragonal global band gap: 0.303 eV
Isolated trigonal JT gain: 0.3025 eV
Isolated trigonal Q, splitting: 0.275 angstrom, 0.4538 eV
Gamma trigonal gain from undistorted: 0.3660 eV
Gamma trigonal relaxed Q: 0.3025 angstrom
Frozen trigonal Gamma offset: 17.0 meV
Mesh trigonal global band gap: 0.347 eV
Common undistorted Gamma energy shift: 80.0 meV
Energy differences below: trigonal minus tetragonal
Difference, isolated: 57.5 meV
Difference, Gamma: -41.1 meV
Difference, Gamma, rigid hopping: 57.5 meV
Difference, quarter point: 57.5 meV
Difference, 2x2x2 mesh: 28.3 meV
Difference, 4x4x4 mesh: 42.9 meV
Difference, 8x8x8 mesh: 42.9 meV
Frozen-band sampling bias: -82.0 meV
Gamma difference predicted from bands: -39.0 meV
Trigonal residual, mesh: -14.65 meV
Trigonal residual, formula: -14.69 meV
Undistorted 16x16x16 mesh energy: -0.1379 eV
Tetragonal gain from undistorted, mesh: 0.2221 eV
Tetragonal weight, isolated/Gamma/mesh minima: 1.000, 0.000, 1.000
64 sites, L=10.86 angstrom: Gamma -41.1, 4x4x4 42.9 meV
216 sites, L=16.29 angstrom: Gamma 41.7, 4x4x4 57.1 meV
512 sites, L=21.72 angstrom: Gamma 54.9, 4x4x4 57.5 meV
Gamma order recovery length: 12.45 angstrom
Exchange gain needed by high spin: 0.270 eV
Zero-point energy per mode of stiffness K: 17.3 meV
Thermal energy at 300 K: 25.9 meV
Input elastic modulus for estimate: 100 GPa
Elastic image interaction scale: 19.0 meV
all tests passed
```
